# Minority-hole injection ratio of a gold contact on n-type silicon: a program that tests the result

```python
"""Minority-hole injection ratio of a gold contact on n-type silicon.

Result under test: gamma = Jp/(Jn+Jp), with
  Jp0 = q Dp ni^2/(Lp ND)              (hole diffusion in the neutral silicon)
  Jn0 = A_eff T^2 exp(-phi/kT)         (thermionic emission of electrons)
is nearly independent of forward bias and far below 1e-3 at 300 K.
Jp is taken at the depletion edge. phi: barrier (eV), ND: donors (cm^-3),
ni: intrinsic density, Dp, Lp: hole diffusion coefficient and length,
A_eff: reduced Richardson constant. Lengths in cm, currents in A/cm^2.
The material parameters are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, hbar, m0 = sc.e, sc.hbar, sc.m_e
T = 300.0
Vt = sc.k * T / q
ND, phi, ni = 1e16, 0.80, 1e10
mu_n, mu_p, tau = 1200.0, 450.0, 1e-6
A_eff = 110.0
ml, mt = 0.98, 0.19
eps_r = 11.7
eps = eps_r * sc.epsilon_0 / 100        # F/cm
gap0 = 1.20                             # eV, gap extrapolated linearly to 0 K
v_hole = 1e6                            # cm/s, hole exchange with the metal
V_ex = 0.30
short_base = 5e-4                       # cm
Dn, Dp = mu_n * Vt, mu_p * Vt
Lp = np.sqrt(Dp * tau)
long_base = 12 * Lp


# ---- electron emission from six ellipsoidal valleys: sums over k space ----
def k_space_sums(normal, points=120):
    """Emitted current (A/cm^2) over the barrier, and density of states Nc."""
    edge = 7.0
    step = 2 * edge / points
    s = -edge + step * (np.arange(points) + 0.5)
    sx, sy, sz = np.meshgrid(s, s, s, indexing="ij", sparse=True)
    energy = 0.5 * (sx**2 + sy**2 + sz**2)          # in kT
    fermi = 1 / (1 + np.exp(energy + phi / Vt))
    boltz_sum = np.exp(-energy).sum()
    kT = sc.k * T
    current, density = 0.0, 0.0
    for axis in range(3):
        m = np.full(3, mt) * m0
        m[axis] = ml * m0
        cell = 2 * np.sqrt(m.prod()) * (kT**0.5 * step / (2*np.pi*hbar))**3
        c = np.array(normal) * np.sqrt(kT / m)
        v = c[0] * sx + c[1] * sy + c[2] * sz
        current += 2 * q * cell * (np.maximum(v, 0) * fermi).sum()
        density += 2 * cell * boltz_sum
    return current * 1e-4, density * 1e-6


A_free = 4 * np.pi * q * m0 * sc.k**2 / (2 * np.pi * hbar)**3 * 1e-4
A_100 = A_free * (2 * mt + 4 * np.sqrt(ml * mt))
A_111 = A_free * 6 * np.sqrt((mt**2 + 2 * ml * mt) / 3)
m_dos = (ml * mt**2)**(1 / 3) * m0
Nc = 12 * (m_dos * sc.k * T / (2 * np.pi * hbar**2))**1.5 * 1e-6
for normal, A_ideal in (((1, 0, 0), A_100),
                        (np.ones(3) / np.sqrt(3), A_111)):
    emitted, Nc_sum = k_space_sums(normal)
    # tolerance: midpoint rule at the kink of the half-space flux
    assert abs(emitted / (A_ideal * T**2 * np.exp(-phi / Vt)) - 1) < 2e-3
    assert abs(Nc_sum / Nc - 1) < 1e-6
vR = A_eff * T**2 / (q * Nc)            # emission velocity, cm/s


# ---- closed formulas ----
def saturation_currents(barrier=phi, donors=ND, temp=T, base=long_base):
    """Jn0 and Jp0; Dp and Lp keep their 300 K values."""
    vt = sc.k * temp / q
    ni2 = ni**2 * (temp / T)**3 * np.exp(-gap0 * (1 / vt - 1 / Vt))
    jn0 = A_eff * temp**2 * np.exp(-barrier / vt)
    jp0 = q * Dp * ni2 / (donors * Lp * np.tanh(base / Lp))
    return jn0, jp0


def simple_gamma(**kw):
    jn0, jp0 = saturation_currents(**kw)
    return jp0 / (jn0 + jp0)


def bending(V, donors=ND, barrier=phi):
    """Built-in potential less bias (V), depletion width (cm), peak field."""
    vb = barrier - Vt * np.log(Nc / donors) - V
    width = np.sqrt(2 * eps * vb / (q * donors))
    return vb, width, 2 * vb / width


def series_formula(V, donors=ND, barrier=phi, base=long_base):
    """Both currents with the resistances of depletion layer and interface."""
    vb, w, _ = bending(V, donors, barrier)
    u0 = vb / Vt
    i_n = w * quad(lambda y: np.exp(u0 * (y * y - 1)), 0, 1)[0]
    i_p = w * quad(lambda y: np.exp(-u0 * y * y), 0, 1)[0]
    jn0, _ = saturation_currents(barrier, donors)
    drive = np.expm1(V / Vt)
    jn = jn0 * drive / (1 + vR * i_n / Dn)
    resist = (Lp * np.tanh(base / Lp) + i_p) / Dp + np.exp(-u0) / v_hole
    return jn, q * ni**2 / donors * drive / resist


# ---- finite-volume drift-diffusion solution ----
def bernoulli(z):
    safe = np.where(np.abs(z) < 1e-10, 1.0, z)
    return np.where(np.abs(z) < 1e-10, 1 - z / 2, safe / np.expm1(safe))


def solve_density(x, u, D, v_s, at_metal, far, rate, rest):
    """Steady density; zero flux means density proportional to exp(u)."""
    h = np.diff(x)
    d = u[:-1] - u[1:]
    a, b = D / h * bernoulli(d), D / h * bernoulli(-d)
    vol = np.zeros_like(x)
    vol[:-1] += h / 2
    vol[1:] += h / 2
    diag = rate * vol
    diag[:-1] += a
    diag[1:] += b
    diag[0] += v_s
    rhs = rate * vol * rest
    rhs[0] += v_s * at_metal
    bands = np.zeros((3, len(x)))
    bands[0, 1:] = -b
    bands[2, :-1] = -a
    diag[-1], rhs[-1], bands[2, -2] = 1.0, far, 0.0
    bands[1] = diag
    density = solve_banded((1, 1), bands, rhs)
    return density, a * density[:-1] - b * density[1:]


def numeric_currents(V, donors=ND, barrier=phi, base=long_base,
                     field=0.0, n=400):
    vb, w, _ = bending(V, donors, barrier)
    xd = np.linspace(0, w, n + 1)
    ud = vb / Vt * (1 - xd / w)**2
    ns = Nc * np.exp(-barrier / Vt)
    dens, _ = solve_density(xd, -ud, Dn, vR, ns, donors,
                            np.zeros(n + 1), 0.0)
    jn = q * vR * (dens[0] - ns)
    xn = np.geomspace(1e-7, base, 3 * n)
    x = np.concatenate([xd, w + xn])
    u = np.concatenate([ud, field * xn / Vt])
    p0 = ni**2 / donors
    rate = np.where(np.arange(len(x)) >= n, 1 / tau, 0.0)
    _, flux = solve_density(x, u, Dp, v_hole, ni**2 / ns, p0, rate, p0)
    return jn, q * flux[n]


cases = [dict(V=0.1), dict(V=0.2), dict(V=0.3), dict(V=0.3, donors=2e15),
         dict(V=0.3, barrier=0.70), dict(V=0.3, base=short_base)]
for case in cases:
    jn, jp = numeric_currents(**case)
    fn, fp = series_formula(**case)
    assert abs(jn / fn - 1) < 3e-3 and abs(jp / fp - 1) < 3e-3, case
    g = simple_gamma(**{k: v for k, v in case.items() if k != "V"})
    # the simple law leaves out electron transport in the depletion layer
    assert abs(jp / (jn + jp) / g - 1) < 0.25, case

gamma = simple_gamma()
numeric_gamma = {}
for V in (0.1, 0.2, 0.3):
    jn, jp = numeric_currents(V)
    numeric_gamma[V] = jp / (jn + jp)
    assert numeric_gamma[V] < 1e-4
jn_f, jp_f = numeric_currents(V_ex, n=800)
mesh_shift = jp_f / (jn_f + jp_f) / numeric_gamma[V_ex] - 1
assert abs(mesh_shift) < 2e-3

# ---- drift of holes in the neutral region ----
s_test = 0.5
drift_num = (numeric_currents(V_ex, field=2 * Vt * s_test / Lp)[1]
             / numeric_currents(V_ex)[1])
drift_formula = s_test + np.sqrt(1 + s_test**2)
assert abs(drift_num / drift_formula - 1) < 5e-3
s10 = brentq(lambda s: s + np.sqrt(1 + s * s) - 1.1, 0, 1)
J10 = q * mu_n * ND * 2 * Vt * s10 / Lp


# ---- recombination inside the depletion layer ----
def recombination(V):
    vb, w, _ = bending(V)
    x = np.linspace(0, w, 20001)
    u = vb / Vt * (1 - x / w)**2
    n = ND * np.exp(-u)
    p = ni**2 / ND * np.exp(V / Vt + u)
    rate = ni**2 * np.expm1(V / Vt) / (tau * (n + p + 2 * ni))
    return q * np.sum((rate[1:] + rate[:-1]) / 2) * (x[1] - x[0])


vb, width, E_max = bending(V_ex)
u_cross = np.log(ND / ni) - V_ex / (2 * Vt)
E_cross = E_max * np.sqrt(u_cross * Vt / vb)
J_rec_est = np.pi * q * ni * Vt * np.exp(V_ex / (2*Vt)) / (2*tau*E_cross)
J_rec = recombination(V_ex)
assert abs(J_rec_est / J_rec - 1) < 0.08   # sech profile in a uniform field
jn0, jp0 = saturation_currents()
rec_share = {V: recombination(V) / (jn0 * np.expm1(V / Vt))
             for V in (0.05, 0.1, 0.3)}
assert rec_share[0.05] > rec_share[0.1] > rec_share[0.3]

# ---- tunnelling near the barrier top, lightest mass, WKB ----
m_tun = mt * m0
E00 = hbar / 2 * np.sqrt(ND * 1e6 / (m_tun * eps_r * sc.epsilon_0))


def action(e):
    """WKB exponent at energy e, a fraction of the barrier height vb."""
    r = np.sqrt(1 - e)
    return vb / E00 * (r - e * np.log((1 + r) / np.sqrt(e)))


e_try = 0.6
x_turn = width * (1 - np.sqrt(e_try))
direct = quad(lambda x: 2 * np.sqrt(2 * m_tun * q * vb * max(
    (1 - x / width)**2 - e_try, 0)) / hbar * 0.01, 0, x_turn)[0]
assert abs(direct / action(e_try) - 1) < 1e-5
tunnel_gain = 1 + vb / Vt * quad(
    lambda e: np.exp(vb / Vt * (1 - e) - action(e)), 1e-9, 1, limit=200)[0]

# ---- other limits ----
lowering = np.sqrt(q * E_max / (4 * np.pi * eps))
phi_limit = brentq(lambda b: simple_gamma(barrier=b) - 1e-3, 0.7, 1.1)
T_limit = brentq(lambda t: simple_gamma(temp=t) - 1e-3, 300, 600)
gamma_short = simple_gamma(base=short_base)
assert gamma < 1e-4 and gamma_short < 1e-3
p_edge = ni**2 / ND * np.exp(V_ex / Vt)
assert p_edge / ND < 1e-3
fn, fp = series_formula(V_ex)
drive = np.expm1(V_ex / Vt)


def show(label, value, unit="", fmt=".3e"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T, "K", ".0f")
show("Thermal voltage kT/q", Vt, "V", ".5f")
show("Donor density", ND, "cm^-3", ".1e")
show("Barrier height (rough)", phi, "eV", ".2f")
show("Intrinsic density (rough)", ni, "cm^-3", ".1e")
show("Electron mobility (rough)", mu_n, "cm2/Vs", ".0f")
show("Hole mobility (rough)", mu_p, "cm2/Vs", ".0f")
show("Hole lifetime (rough)", tau * 1e6, "us", ".1f")
show("Longitudinal mass (rough)", ml, "m_e", ".2f")
show("Transverse mass (rough)", mt, "m_e", ".2f")
show("Relative permittivity (rough)", eps_r, "", ".1f")
show("Free-electron Richardson constant", A_free, "A/cm2K2", ".1f")
show("Ideal Richardson constant, (100)", A_100, "A/cm2K2", ".1f")
show("Ideal Richardson constant, (111)", A_111, "A/cm2K2", ".1f")
show("Reduced Richardson constant (rough)", A_eff, "A/cm2K2", ".0f")
show("Conduction-band density Nc", Nc, "cm^-3")
show("Emission velocity vR", vR, "cm/s")
show("Hole exchange velocity at metal (rough)", v_hole, "cm/s", ".1e")
show("Hole diffusion coefficient", Dp, "cm2/s", ".2f")
show("Hole diffusion length", Lp * 1e4, "um", ".2f")
show("Equilibrium hole density", ni**2 / ND, "cm^-3", ".2e")
show("Electron saturation current Jn0", jn0, "A/cm2")
show("Hole saturation current Jp0", jp0, "A/cm2")
show("Injection ratio gamma, simple formula", gamma)
show("1e-3 divided by gamma", 1e-3 / gamma, "", ".1f")
show("Built-in potential", bending(0)[0], "V", ".4f")
show("Example forward bias", V_ex, "V", ".2f")
show("Depletion width at example bias", width * 1e7, "nm", ".1f")
show("Peak field at example bias", E_max * 1e-6, "MV/cm", ".4f")
show("Simple electron current at example bias", jn0 * drive, "A/cm2")
show("Simple hole current at example bias", jp0 * drive, "A/cm2")
for V, g in numeric_gamma.items():
    show(f"Numerical gamma at {V:.1f} V", g)
show("Relative shift of gamma on halving mesh", mesh_shift, "", ".1e")
show("Electron current / simple formula", fn / (jn0 * drive), "", ".4f")
show("Hole current / simple formula", fp / (jp0 * drive), "", ".4f")
show("Edge hole density / donor density", p_edge / ND, "", ".2e")
show("Drift factor at s=0.5, numerical", drift_num, "", ".4f")
show("Drift factor at s=0.5, formula", drift_formula, "", ".4f")
show("Current where drift raises gamma 10%", J10, "A/cm2", ".2f")
show("Short base with perfect hole sink", short_base * 1e4, "um", ".1f")
show("Gamma with the short base", gamma_short)
for V, share in rec_share.items():
    show(f"Depletion recombination / Jn at {V:.2f} V", share)
show("Recombination estimate / integral, 0.30 V", J_rec_est / J_rec, "",
     ".3f")
show("Image-force lowering at example bias", lowering, "eV", ".4f")
show("Gain of Jn from that lowering", np.exp(lowering / Vt), "", ".2f")
show("Tunnelling energy E00", E00 * 1e3, "meV", ".2f")
show("Gain of Jn from tunnelling (WKB)", tunnel_gain, "", ".2f")
show("Degeneracy measure ND/Nc", ND / Nc, "", ".2e")
show("Gap extrapolated to 0 K (rough)", gap0, "eV", ".2f")
show("Gamma at 400 K, long base", simple_gamma(temp=400.0))
show("Gamma at 400 K, short base",
     simple_gamma(temp=400.0, base=short_base))
show("Barrier where gamma = 1e-3 at 300 K", phi_limit, "eV", ".3f")
show("Temperature where gamma = 1e-3", T_limit, "K", ".0f")
print("finished without a failed check")
```

It prints:

```
Temperature: 300 K
Thermal voltage kT/q: 0.02585 V
Donor density: 1.0e+16 cm^-3
Barrier height (rough): 0.80 eV
Intrinsic density (rough): 1.0e+10 cm^-3
Electron mobility (rough): 1200 cm2/Vs
Hole mobility (rough): 450 cm2/Vs
Hole lifetime (rough): 1.0 us
Longitudinal mass (rough): 0.98 m_e
Transverse mass (rough): 0.19 m_e
Relative permittivity (rough): 11.7
Free-electron Richardson constant: 120.2 A/cm2K2
Ideal Richardson constant, (100): 253.1 A/cm2K2
Ideal Richardson constant, (111): 266.1 A/cm2K2
Reduced Richardson constant (rough): 110 A/cm2K2
Conduction-band density Nc: 2.832e+19 cm^-3
Emission velocity vR: 2.182e+06 cm/s
Hole exchange velocity at metal (rough): 1.0e+06 cm/s
Hole diffusion coefficient: 11.63 cm2/s
Hole diffusion length: 34.11 um
Equilibrium hole density: 1.00e+04 cm^-3
Electron saturation current Jn0: 3.599e-07 A/cm2
Hole saturation current Jp0: 5.465e-12 A/cm2
Injection ratio gamma, simple formula: 1.518e-05
1e-3 divided by gamma: 65.9
Built-in potential: 0.5945 V
Example forward bias: 0.30 V
Depletion width at example bias: 195.2 nm
Peak field at example bias: 0.0302 MV/cm
Simple electron current at example bias: 3.945e-02 A/cm2
Simple hole current at example bias: 5.989e-07 A/cm2
Numerical gamma at 0.1 V: 1.588e-05
Numerical gamma at 0.2 V: 1.598e-05
Numerical gamma at 0.3 V: 1.612e-05
Relative shift of gamma on halving mesh: -6.0e-06
Electron current / simple formula: 0.9404
Hole current / simple formula: 0.9985
Edge hole density / donor density: 1.10e-07
Drift factor at s=0.5, numerical: 1.6165
Drift factor at s=0.5, formula: 1.6180
Current where drift raises gamma 10%: 2.78 A/cm2
Short base with perfect hole sink: 5.0 um
Gamma with the short base: 1.043e-04
Depletion recombination / Jn at 0.05 V: 1.754e-03
Depletion recombination / Jn at 0.10 V: 7.831e-04
Depletion recombination / Jn at 0.30 V: 2.153e-05
Recombination estimate / integral, 0.30 V: 1.002
Image-force lowering at example bias: 0.0193 eV
Gain of Jn from that lowering: 2.11
Tunnelling energy E00: 1.25 meV
Gain of Jn from tunnelling (WKB): 1.46
Degeneracy measure ND/Nc: 3.53e-04
Gap extrapolated to 0 K (rough): 1.20 eV
Gamma at 400 K, long base: 9.678e-04
Gamma at 400 K, short base: 6.611e-03
Barrier where gamma = 1e-3 at 300 K: 0.908 eV
Temperature where gamma = 1e-3: 401 K
finished without a failed check
```
